\section{Pressure profile in a long tube with distributed outgassing}

\subsection{The model line and the result}

Gas released by the wall of a narrow tube has to travel along the tube before a pump can remove it. The pressure between the pumps is therefore higher than at the pumps. This page derives the profile twice, first from a balance of flows and then from the random walk of single molecules.

The model system is a long beam tube. It is a straight stainless steel tube of bore $d=$ 60\,mm, with identical pumps at a spacing $L=$ 5\,m, and the gas is H$_2$ at 293\,K. The row of pumps is taken as endless, so that every span between two pumps is the same. The beam itself neither releases nor removes gas.

The conventions are as follows.
\begin{itemize}
\item $x$ runs along the axis from one pump ($x=0$) to the next ($x=L$).
\item Amounts of gas are counted as pressure times volume at the one temperature $T$ of the line. A flow $Q$ in these units carries $Q/(k_{\mathrm B}T)$ molecules per unit time.
\item $q$ is the flow released per unit wall area, in Pa\,m/s. The perimeter is $A=\pi d$, so a unit length of tube releases $Aq$.
\item $S$ is the pumping speed available at the tube, with any connecting duct already included. A pump at local pressure $p$ removes the flow $Sp$, and it returns no gas.
\item $c$ is the conductance of a piece of tube times its length, in m$^4$/s. The cross-section is $a=\pi d^2/4$.
\end{itemize}

The steady profile and its mean over one span are
\begin{equation}
p(x)=Aq\left[\frac{L}{S}+\frac{x(L-x)}{2c}\right],\qquad
\bar p=Aq\left[\frac{L}{S}+\frac{L^2}{12c}\right].
\label{eq:main}
\end{equation}

If the wall also pumps, with speed $s$ per unit length, the parabola becomes a hyperbolic cosine centred on the midpoint between the pumps:
\begin{equation}
p(x)=\frac{Aq}{s}\left[1-\beta\,\frac{\cosh\big((x-L/2)/\ell\big)}{\cosh(L/2\ell)}\right],\qquad
\ell=\sqrt{c/s},
\label{eq:wall}
\end{equation}
\begin{equation}
\beta=\frac{S}{S+(2c/\ell)\tanh(L/2\ell)} .
\label{eq:beta}
\end{equation}

\subsection{Route 1: balance of flows}

\paragraph{The flow law.} In free molecular flow, with diffuse scattering at the wall, Knudsen's formula gives the conductance of a tube much longer than its bore. Multiplied by the length it reads
\begin{equation}
c=\frac{\pi d^3\bar v}{12},\qquad \bar v=\sqrt{\frac{8k_{\mathrm B}T}{\pi m}},
\label{eq:knudsen}
\end{equation}
where $m$ is the mass of a molecule and $\bar v$ its mean speed. For a short piece $dx$ of the long tube the conductance is $c/dx$, so the flow in the direction of increasing $x$ is
\begin{equation}
Q(x)=-c\,\frac{dp}{dx}.
\label{eq:flow}
\end{equation}

\paragraph{The balance.} In the steady state the flow that leaves a piece $dx$ exceeds the flow that enters it by the amount released inside. Hence $dQ/dx=Aq$, and with \eqref{eq:flow}
\begin{equation}
c\,\frac{d^2p}{dx^2}=-Aq .
\label{eq:ode}
\end{equation}

\paragraph{First integration.} The source is uniform and the pumps are identical, so the profile is its own mirror image about $x=L/2$. The slope vanishes there, which fixes the first constant:
\begin{equation}
c\,\frac{dp}{dx}=Aq\left(\frac L2-x\right).
\label{eq:slope}
\end{equation}
The net flow is thus towards the left pump in the left half of the span and towards the right pump in the right half.

\paragraph{Second integration.} Integrating from $0$ to $x$ gives
\begin{equation}
p(x)=p(0)+\frac{Aq}{2c}\,x(L-x).
\label{eq:second}
\end{equation}

\paragraph{The pump.} A pump receives gas from both sides. By symmetry each side supplies $c\,p'(0^+)$, where $0^+$ means just to the right of the pump. Therefore
\begin{equation}
S\,p(0)=2c\,p'(0^+)=AqL .
\label{eq:pump}
\end{equation}
The pump removes what one full span releases. Inserting $p(0)=AqL/S$ in \eqref{eq:second} gives the profile in \eqref{eq:main}.

\paragraph{The mean.} The average of the parabola follows from
\begin{equation}
\frac1L\int_0^L x(L-x)\,dx=\frac{L^2}{2}-\frac{L^2}{3}=\frac{L^2}{6}.
\label{eq:average}
\end{equation}
Division by $2c$ gives the term $L^2/(12c)$ of $\bar p$. At the midpoint the parabola contributes $L^2/(8c)$, so the mean rise above the pump pressure is $2/3$ of the largest rise.

\paragraph{Wall pumping.} A wall that removes the flow $sp$ per unit length changes the balance to $dQ/dx=Aq-sp$, or
\begin{equation}
c\,\frac{d^2p}{dx^2}=sp-Aq .
\label{eq:wallode}
\end{equation}
A uniform pressure $p_\infty=Aq/s$ satisfies this equation. The deficit $u=p_\infty-p$ obeys $u''=u/\ell^2$ with $\ell=\sqrt{c/s}$. Its solution with mirror symmetry about $L/2$ is a multiple of $\cosh((x-L/2)/\ell)$. Writing the multiple as $\beta p_\infty/\cosh(L/2\ell)$ gives the form \eqref{eq:wall}, with
\begin{equation}
p(0)=p_\infty(1-\beta),\qquad
p'(0^+)=\frac{\beta p_\infty}{\ell}\tanh\frac{L}{2\ell}.
\end{equation}
The pump condition $Sp(0)=2c\,p'(0^+)$ becomes
\begin{equation}
S(1-\beta)=\beta\,\frac{2c}{\ell}\tanh\frac{L}{2\ell},
\end{equation}
and solving for $\beta$ gives \eqref{eq:beta}. Averaging the cosine over the span yields
\begin{equation}
\bar p=\frac{Aq}{s}\left[1-\beta\,\frac{2\ell}{L}\tanh\frac{L}{2\ell}\right].
\label{eq:wallmean}
\end{equation}

\paragraph{Return to the parabola.} Let $s\to0$, so that $\ell\to\infty$. To second order in $1/\ell$ the ratio of cosines in \eqref{eq:wall} is $1-x(L-x)/(2\ell^2)$, and $\beta$ is $1-cL/(S\ell^2)$. The bracket in \eqref{eq:wall} then becomes
\begin{equation}
\frac{1}{\ell^2}\left[\frac{cL}{S}+\frac{x(L-x)}{2}\right].
\end{equation}
Since $s\ell^2=c$, multiplication by $Aq/s$ restores \eqref{eq:main}.

\subsection{Route 2: the lifetime of a molecule}

This route solves no differential equation for the pressure. It asks how long a molecule released at $x$ stays in the tube, and it shows that the pressure at $x$ is proportional to that time.

\paragraph{Step 1: the walk along the axis.} A molecule flies from wall to wall. Diffuse scattering makes each flight independent of the one before. Let $\theta$ be the angle between the flight and the tube axis, and $\chi$ the angle between the projection of the flight on the cross-section and the inward normal. The projected flight is a chord of length $d\cos\chi$, so the flight length $u$ and the axial displacement $z$ are
\begin{equation}
u=\frac{d\cos\chi}{\sin\theta},\qquad z=d\cos\chi\cot\theta .
\end{equation}
The cosine law gives the weight $\sin\theta\cos\chi/\pi$ per unit solid angle $\sin\theta\,d\theta\,d\chi$. The means are
\begin{equation}
\langle u\rangle=\frac d\pi\int_{-\pi/2}^{\pi/2}\!\cos^2\chi\,d\chi\int_0^\pi\!\sin\theta\,d\theta=d,
\end{equation}
\begin{equation}
\langle z^2\rangle=\frac{d^2}{\pi}\int_{-\pi/2}^{\pi/2}\!\cos^3\chi\,d\chi\int_0^\pi\!\cos^2\theta\,d\theta=\frac{2d^2}{3}.
\end{equation}
Molecules leaving a wall at temperature $T$ have speeds weighted by $v^3e^{-mv^2/2k_{\mathrm B}T}$, for which $\langle1/v\rangle=1/\bar v$. Speed and direction are independent, so a flight lasts $d/\bar v$ on average. The mean-square displacement along the axis grows as $2Dt$, with
\begin{equation}
D=\frac{\langle z^2\rangle}{2\,d/\bar v}=\frac{d\,\bar v}{3}.
\label{eq:D}
\end{equation}

\paragraph{Step 2: a walk on cells.} Over distances much longer than $d$ the central limit theorem leaves $D$ as the one parameter of the walk. The tube may then be cut into cells of length $h$, with $L/h$ a whole number. A molecule hops to each neighbouring cell at the rate $w=D/h^2$. Hops occur at the total rate $2w$ and each adds $h^2$ to the mean-square displacement, which again gives $2D$ per unit time.

A cell with a pump is called a station. At pressure $p$ it holds $ahp/(k_{\mathrm B}T)$ molecules, and the pump removes $Sp/(k_{\mathrm B}T)$ per unit time. Each molecule in a station is therefore removed at the rate
\begin{equation}
r=\frac{S}{ah}.
\label{eq:r}
\end{equation}

\paragraph{Step 3: pressure is lifetime.} Let $r_i$ be the removal rate in cell $i$, let $N_i$ be the mean number of molecules there, and let $g$ be the number released per cell and unit time. The steady balance is
\begin{equation}
(2w+r_i)N_i-w(N_{i-1}+N_{i+1})=g .
\label{eq:number}
\end{equation}
Let $\tau_i$ be the mean time that a molecule now in cell $i$ still has before removal. It waits a mean time $1/(2w+r_i)$ and then moves to each neighbour with probability $w/(2w+r_i)$. Hence
\begin{equation}
(2w+r_i)\tau_i-w(\tau_{i-1}+\tau_{i+1})=1 .
\label{eq:life}
\end{equation}
Both quantities repeat from span to span, so each set of equations closes on the cells of one span. The two sets have the same coefficients. Their solution is unique, because multiplying the left side by its own unknown $y_i$ and summing over a span gives $\sum_i[w(y_i-y_{i+1})^2+r_iy_i^2]$, which vanishes for $y=0$ alone. It follows that $N_i=g\tau_i$. With $g=Ahq/(k_{\mathrm B}T)$ and $p_i=N_ik_{\mathrm B}T/(ah)$,
\begin{equation}
p(x)=\frac{Aq}{a}\,\tau(x).
\label{eq:plife}
\end{equation}

\paragraph{Step 4: time to the first station.} A molecule starts at $x$ between two stations. Hops to the left and right are equally likely, so its mean position stays at $x$ until it first reaches a station. It therefore arrives at $L$ with probability $x/L$ and at $0$ with probability $1-x/L$. Its mean-square displacement on arrival is
\begin{equation}
\frac xL(L-x)^2+\left(1-\frac xL\right)x^2=x(L-x).
\end{equation}
This must equal $2D$ times the mean time $t_1$ of the journey, so $t_1(x)=x(L-x)/(2D)$.

\paragraph{Step 5: time from a station to removal.} Removal acts at the rate $r$ while the molecule is in a station. The mean total time spent in stations is thus $1/r$, and the mean number of departures is $2w/r$. Each departure leads to a cell at distance $h$ from a station, from which the return takes $t_1(h)=h(L-h)/(2D)$ on average. The lifetime of a molecule at a station is
\begin{equation}
\tau_0=\frac1r+\frac{2w}{r}\,\frac{h(L-h)}{2D}
=\frac1r\left[1+\frac{L-h}{h}\right]=\frac{L}{hr}=\frac{aL}{S}.
\end{equation}
The cell length has dropped out.

\paragraph{Step 6: the profile.} Adding the two times gives
\begin{equation}
\tau(x)=\frac{aL}{S}+\frac{x(L-x)}{2D},
\end{equation}
and \eqref{eq:plife} turns this into
\begin{equation}
p(x)=Aq\left[\frac LS+\frac{x(L-x)}{2aD}\right].
\end{equation}
From \eqref{eq:D}, $aD=\pi d^3\bar v/12$. This is $c$ as given by \eqref{eq:knudsen}, so the profile agrees with \eqref{eq:main}, and the mean follows by \eqref{eq:average}. The first term is the time spent after a pump is first reached, and the second is the time needed to reach one.

\paragraph{Step 7: wall pumping.} A unit length of tube holds $ap/(k_{\mathrm B}T)$ molecules and its wall removes $sp/(k_{\mathrm B}T)$ per unit time. Every molecule is thus removed by the wall at the rate $\mu=s/a$, in addition to removal at stations. Let $P(x)$ be the probability that a molecule from $x$ ends in a pump. The probability of ending in the wall is $\mu\tau(x)$, so
\begin{equation}
\tau(x)=\frac{1-P(x)}{\mu},\qquad p(x)=\frac{Aq}{s}\,[1-P(x)].
\label{eq:P}
\end{equation}

Let $f(x)$ be the probability of reaching a station before the wall removes the molecule. Choose $\alpha$ such that $2w(\cosh\alpha h-1)=\mu$. For a molecule at position $X$, hops make the mean of $\cosh(\alpha(X-L/2))$ grow at the relative rate $\mu$, while wall removal reduces the chance of survival at the same rate. Their product stays constant until a station is reached, where the cosine equals $\cosh(\alpha L/2)$. Hence
\begin{equation}
f(x)=\frac{\cosh(\alpha(x-L/2))}{\cosh(\alpha L/2)}.
\end{equation}
As $h\to0$ the condition on $\alpha$ becomes $D\alpha^2=\mu$, so $1/\alpha=\sqrt{aD/s}=\ell$.

At a station the molecule is pumped at the rate $r$, removed by the wall at the rate $\mu$, or hops away at the rate $2w$ and returns with probability $f(h)$. Its probability $\beta$ of ending in a pump obeys
\begin{equation}
\beta=\frac{r+2wf(h)\beta}{r+\mu+2w}
\quad\Rightarrow\quad
\beta=\frac{S}{S+sh+2aD\,[1-f(h)]/h}.
\end{equation}
For $h\to0$ the term $sh$ vanishes and $[1-f(h)]/h$ tends to $\tanh(L/2\ell)/\ell$, which gives \eqref{eq:beta}. Since $P(x)=\beta f(x)$, equation \eqref{eq:P} is \eqref{eq:wall}.

\subsection{What each route assumes}

Both routes assume a steady state, one temperature, free molecular flow, diffuse scattering, a bore much smaller than $L$, uniform $q$ and identical pumps of small extent along the axis. With wall pumping they also assume a uniform $s$ that does not depend on pressure, and $\ell$ much longer than $d$.

\textbf{Route 1} takes Knudsen's conductance as known and applies it locally, as a flow proportional to the pressure gradient. With wall pumping it assumes that removal leaves this flow law unchanged. It needs no statement about single molecules beyond those contained in $c$.

\textbf{Route 2} takes the cosine law, the Maxwell distribution and the independence of successive flights, and obtains the transport coefficient from them. It assumes that many flights occur on the way to a pump, so that the walk on cells may replace the true one. With wall pumping it assumes that many wall hits precede a removal by the wall. Equal hop rates in both directions are needed for the step from lifetime to pressure.

\subsection{Numbers for the model line}

The assumed parameters are a pumping speed $S=$ 0.1\,m$^3$/s, an outgassing rate $q=$ 10⁻⁹\,Pa\,m/s and, for the second case, a wall speed $s=$ 0.01\,m$^2$/s. Equation \eqref{eq:knudsen} gives $\bar v=$ 1750\,m/s and $c=$ 0.0992\,m$^4$/s. The decay length is $\ell=$ 3.15\,m, and $\beta=$ 0.706.

\begin{center}
\begin{tabular}{lcc}
Pressure in nPa & $s=0$ & with wall pumping\\ \hline
at a pump & 9.42 & 5.54\\
midway & 15.4 & 8.86\\
mean & 13.4 & 7.77
\end{tabular}
\end{center}

For an assumed collision diameter of 0.3\,nm, the mean free path at the highest of these pressures is 659\,km. It is far longer than the bore, as free molecular flow requires.

Without wall pumping, the two terms of $\bar p$ are equal at $S=12c/L$, here 0.238\,m$^3$/s. The assumed pumps are slower than that, so the pump term is the larger one. Faster pumps reduce the first term but leave the second, which sets a floor of 3.96\,nPa for the mean.

Doubling $S$ and halving $L$ both double the installed speed per length. The first gives $\bar p=Aq[L/(2S)+L^2/(12c)]$, the second $\bar p=Aq[L/(2S)+L^2/(48c)]$. For the model line these are 8.67\,nPa and 5.70\,nPa. Closer pumps give the lower mean because they also shorten the way to a pump.